# High-low trap density when the high frequency is not high enough

## Question

I am extracting the interface trap density $D_{it}$ of an MOS capacitor on n-type silicon with a HfO₂/SiO₂ gate stack. I use the high-low method: a quasi-static curve contains the traps, a 1 MHz curve is supposed not to, and the difference, after removal of the oxide capacitance, gives $D_{it}$.

At one bias in depletion I estimate $\omega\tau=10$ for the traps at 1 MHz. If a trap responds as $1/(1+\omega^2\tau^2)$, only 1 % of the trap capacitance is left and I can forget about it. But my traps are spread uniformly over the band gap, and I don't know which $\tau$ to use or how to add them up. What fraction of the trap capacitance still responds at $\omega\tau=10$, and is my $D_{it}$ too low by just that fraction?

## Answer

The levels of a continuum have different response times even if they all have the same capture cross-section. That changes the first answer a good deal. The second needs separate care, because traps that lag behind the signal also produce a conductance, and the oxide correction turns part of it into apparent capacitance.

### One level

Take a level with electron occupancy $f$ that exchanges electrons with the conduction band only. Let $n_s$ be the electron density at the surface, $c_n=\sigma v$ the capture coefficient (cross-section times thermal velocity) and $e_n$ the emission rate. Then

$$\frac{df}{dt}=c_n n_s(1-f)-e_n f .$$

I define $\tau$ through capture into an empty trap,

$$\tau=\frac{1}{c_n n_{s0}},$$

where the subscript 0 marks the steady bias point. This $\tau$ is the same for all levels if $c_n$ is. In equilibrium capture balances emission, so

$$e_n=c_n n_{s0}\,\frac{1-f_0}{f_0}=\frac{1-f_0}{\tau f_0},\qquad f_0=\frac{1}{1+e^{(E-E_F)/kT}} .$$

(A degeneracy factor of the level can be absorbed in $E$.) Now add a small surface-potential signal $\delta\psi\,e^{j\omega t}$. The emission rate stays fixed, since the level keeps its distance from the band edge, but $n_s$ changes. To first order,

$$j\omega\,\delta f=c_n\,\delta n_s(1-f_0)-(c_n n_{s0}+e_n)\,\delta f .$$

The bracket is the relaxation rate of the level:

$$c_n n_{s0}+e_n=\frac1\tau\left(1+\frac{1-f_0}{f_0}\right)=\frac{1}{\tau f_0}.$$

The conduction electrons follow the potential at once and obey Boltzmann statistics, $n_s\propto e^{q\psi/kT}$, so $\delta n_s/n_{s0}=q\,\delta\psi/kT$. Therefore

$$\left(j\omega+\frac{1}{\tau f_0}\right)\delta f=\frac{1-f_0}{\tau}\,\frac{q\,\delta\psi}{kT}.$$

Multiplying by $\tau f_0$ and writing $x=\omega\tau$ gives

$$\delta f=\frac{f_0(1-f_0)}{1+jxf_0}\,\frac{q\,\delta\psi}{kT}.$$

The response time is $\tau f_0$, not $\tau$. A level at the Fermi energy has $f_0=1/2$ and relaxes in $\tau/2$; a level well above it is nearly empty and relaxes much faster, because emission is fast there.

### The continuum

Let $D_{it}$ be the number of traps per area and energy, constant over the range that matters. The trapped charge is $-q$ per electron, and a positive $\delta\psi$ adds electrons, so the trap capacitance is $q$ times the added number of electrons per area, divided by $\delta\psi$:

$$\tilde C_{it}(\omega)=q^2D_{it}\int dE\;\frac{f_0(1-f_0)}{kT}\,\frac{1}{1+jxf_0}.$$

Differentiating the Fermi function gives $df_0/dE=-f_0(1-f_0)/kT$, so the energy integral becomes an integral over occupancy. Going up in energy, $f_0$ runs from 1 to 0; the minus sign reverses the limits:

$$\tilde C_{it}=C_{it}\int_0^1\frac{df}{1+jxf},\qquad C_{it}=q^2D_{it}.$$

Here $D_{it}$ is per joule; with $D_{it}$ per eV, one factor $q$ is used up in the conversion. At $x=0$ the integral is 1, so $C_{it}$ is the full low-frequency trap capacitance.

To separate the parts, use $1/(1+jxf)=(1-jxf)/(1+x^2f^2)$:

$$\int_0^1\frac{df}{1+x^2f^2}=\frac{\arctan x}{x}\equiv F,\qquad \int_0^1\frac{xf\,df}{1+x^2f^2}=\frac{\ln(1+x^2)}{2x}\equiv\Lambda .$$

Hence $\tilde C_{it}=C_{it}(F-j\Lambda)$. Its admittance is

$$j\omega\tilde C_{it}=\omega C_{it}\Lambda+j\omega C_{it}F ,$$

which is a conductance $\omega C_{it}\Lambda$ in parallel with a capacitance $C_{it}F$. So $F$ is the fraction you asked for. At $x=10$,

$$F=\frac{\arctan 10}{10}=\frac{1.4711}{10}=0.147,\qquad \Lambda=\frac{\ln 101}{20}=0.231 .$$

**About 14.7 % of the trap capacitance still responds**, not 1 %.

### Where the remaining response comes from

A level with $xf_0<1$ still follows the signal fairly well. For $x=10$ this means $f_0<0.1$, or levels more than $\ln 9\approx2.2$ times $kT$ above the Fermi energy. Such a level is nearly empty, so its low-frequency weight $f_0(1-f_0)$ is small, but it loses less than half of it. At $f_0=0.1$ the remaining weight $f_0(1-f_0)/(1+x^2f_0^2)$ is 0.045, against 0.0096 for a level at $E_F$, which lags far more. Together, the levels with $f_0<0.1$ supply $\arctan 1/\arctan 10=53\,\%$ of the remaining capacitance. Levels above $E_F$ have $f_0<1/2$, so their share of the remaining capacitance is

$$\frac{\int_0^{1/2}df/(1+x^2f^2)}{\int_0^{1}df/(1+x^2f^2)}=\frac{\arctan(x/2)}{\arctan x}=93\,\%\quad(x=10).$$

A single level at $E_F$ would retain the fraction $1/(1+x^2/4)=1/26$, or 3.8 %. Your 1 % came from using $\tau$ where this level has $\tau/2$.

For large $x$, $\arctan x\to\pi/2$ and $F\to\pi/(2x)$. The continuum thus dies out as $1/\omega$, while a single level dies out as $1/\omega^2$. For small $x$, $F\approx1-x^2/3$. Solving $\arctan x/x=0.01$ numerically gives $x=156$, so in this model a residue of 1 % needs a frequency nearly 16 times yours at the same bias.

The definition of $\tau$ matters. If your "$\tau$" is the relaxation time of a level at the Fermi energy, then your $\omega\tau=10$ is $x=20$ here, and the fraction is $F(20)=0.076$. Everything below uses $\tau=1/(c_nn_{s0})$.

### What the high-low method makes of it

Let $C_s$ be the semiconductor capacitance and $C_{ox}$ the oxide capacitance, all per area. The traps lie in parallel with $C_s$, and the pair is in series with $C_{ox}$. In the quasi-static curve the traps are in equilibrium, so removing the oxide gives $C_s+C_{it}$. At high frequency the part behind the oxide has the complex capacitance

$$c=C-jg,\qquad C=C_s+FC_{it},\qquad g=\Lambda C_{it}.$$

If $g$ were zero, removing the oxide would return $C$, the difference of the two curves would be $C_{it}(1-F)$, and the underestimate would be $F$. With $g$ present, the complex capacitance at the terminals is

$$c_m=\frac{C_{ox}\,c}{C_{ox}+c}=C_{ox}\frac{(C-jg)(C_{ox}+C+jg)}{(C_{ox}+C)^2+g^2}.$$

A meter in parallel mode reports the real part as capacitance:

$$C_m=C_{ox}\frac{C(C_{ox}+C)+g^2}{(C_{ox}+C)^2+g^2}.$$

The usual oxide correction is $C'=C_{ox}C_m/(C_{ox}-C_m)$. In its denominator the $g^2$ terms cancel:

$$C_{ox}-C_m=C_{ox}\frac{(C_{ox}+C)^2-C(C_{ox}+C)}{(C_{ox}+C)^2+g^2}=\frac{C_{ox}^2(C_{ox}+C)}{(C_{ox}+C)^2+g^2}.$$

Dividing, the common denominators drop out and

$$C'=\frac{C(C_{ox}+C)+g^2}{C_{ox}+C}=C+\frac{g^2}{C_{ox}+C}.$$

The conductance thus masquerades as extra high-frequency capacitance, and the difference of the curves shrinks further. The extracted density is $D_{HL}=(C_s+C_{it}-C')/q^2$, and its shortfall relative to the true density is

$$u=1-\frac{D_{HL}}{D_{it}}=F+\frac{\Lambda^2C_{it}}{C_{ox}+C_s+FC_{it}} .$$

The second term grows steadily with $C_{it}$, which gives two limits at $x=10$:

- For $C_{it}\ll C_{ox}+C_s$, $u\to F=14.7\,\%$. This is the simple answer.
- For $C_{it}\gg(C_{ox}+C_s)/F$, $u\to F+\Lambda^2/F=0.147+0.362$, or 51 %.

If you also record the conductance and remove the oxide from the complex $c_m$, you recover $c$ itself. The real part is then $C$, and the underestimate is $F$ for any trap density. The residue $F$ remains, because those traps really do respond.

### Numbers for a stack like yours

I take rough typical values at 300 K: 6 nm of HfO₂ (relative permittivity 20) on 1 nm of SiO₂ (3.9), doping $N_D=10^{16}$ cm⁻³, $\sigma=10^{-15}$ cm², $v=2\times10^7$ cm/s and $D_{it}=2\times10^{12}$ cm⁻²eV⁻¹.

**Bias point.** At 1 MHz, $\omega\tau=10$ requires

$$\tau=\frac{10}{2\pi\times10^6\ \mathrm{s^{-1}}}=1.59\ \mathrm{\mu s},\qquad n_{s0}=\frac{1}{\sigma v\tau}=3.14\times10^{13}\ \mathrm{cm^{-3}} .$$

The band bending in units of $kT/q$ is $b=\ln(N_D/n_{s0})=5.76$, or 0.149 V. This is depletion.

**Oxide and traps.** The equivalent SiO₂ thickness is $1+6\times3.9/20=2.17$ nm, so $C_{ox}=1.591$ µF/cm². The traps give $C_{it}=0.320$ µF/cm².

**Semiconductor.** With fixed donors and Boltzmann electrons, the local bending $w$ (in $kT/q$) obeys

$$w''=\frac{1-e^{-w}}{L_D^2},\qquad L_D=\sqrt{\frac{\varepsilon_skT}{q^2N_D}}=40.9\ \mathrm{nm},$$

with silicon permittivity $\varepsilon_s=11.7\,\varepsilon_0$. Multiplying by $w'$ and integrating from the neutral bulk, where $w=w'=0$, gives $w'^2=2(w+e^{-w}-1)/L_D^2$. The charge per area is $\varepsilon_s(kT/q)|w'|$ at the surface, and its derivative with respect to the bending voltage is

$$C_s=\frac{\varepsilon_s}{L_D}\,\frac{1-e^{-b}}{\sqrt{2(b+e^{-b}-1)}}=0.082\ \mathrm{\mu F/cm^2}.$$

**The measurement.** All capacitances here are in µF/cm².

| | Low frequency | 1 MHz |
|---|---|---|
| At the terminals | 0.321 | 0.122 |
| Oxide removed | 0.402 | 0.132 |

The difference is 0.270 µF/cm², so

$$D_{HL}=1.69\times10^{12}\ \mathrm{cm^{-2}eV^{-1}}.$$

**The extracted density is 15.7 % too low.** The formula shows the two parts:

$$u=0.147+\frac{0.0533\times0.320}{1.591+0.082+0.047}=0.147+0.010 .$$

With the same bias point and oxide, $u$ is 14.8 % for $D_{it}=10^{11}$ and 19.2 % for $10^{13}$ cm⁻²eV⁻¹. In parallel mode the conductance term is a small correction in your thin stack because $C_{ox}$ is large; a thicker oxide with the same traps makes it larger. In series mode the meter reports $1/\mathrm{Re}(1/c_m)$, and since $1/c_m=1/c+1/C_{ox}$, the oxide correction gives $1/\mathrm{Re}(1/c)=C+g^2/C$. Then $C_{ox}$ drops out, $u=F+\Lambda^2C_{it}/(C_s+FC_{it})=0.147+0.132$, and the density is 27.9 % too low, so check which mode your meter used.

To correct a measured value, divide by $1-u$, not multiply by $1+u$. Since $u$ contains the unknown $C_{it}$, start with $u=F$: here $1.69/0.853=1.98$, already within about 1 % of the true 2.00 (in $10^{12}$ cm⁻²eV⁻¹). Inserting this density in $u$ and repeating removes most of the rest.

### The error changes along the curve

At fixed frequency, temperature and cross-section, $x\propto1/n_{s0}\propto e^{b}$. The value $x=10$ therefore belongs to one bias only. Going from $x=10$ to $x=156$ takes $\ln15.6=2.75$ units of $kT/q$, or 71 mV of additional band bending. Moving towards accumulation does the reverse. At $x=1$, $F=\pi/4$, and the method misses at least 78 % of the density. As $x\to0$ both curves contain all the traps and the method finds none. A $D_{it}(E)$ curve from this method thus falls off artificially towards the majority band edge, even when the true density is flat.

### How far to trust this for a real capacitor

My $D_{it}$ is high for a well-annealed stack, and capture cross-sections can differ from my value by orders of magnitude, which moves the bias at which $x=10$. The assumption I would doubt first is the uniform surface potential. Fixed charge makes it vary from place to place, so $x$ varies too. Averaging $F$ and $\Lambda$ numerically over a Gaussian spread of 25 mV rms, with $C_s$ and the mean bias held fixed, raises $F$ to 0.198 and the underestimate to 20.8 %. Patches with more electrons gain more response than the others lose. The effect grows with the spread: at 50 mV rms the same average gives $F=0.28$ and an underestimate of 29 %.

Other departures, each taken alone with assumed inputs, have these sizes:

- **Sloping density.** If $D_{it}$ rises by a factor $e$ per 0.2 eV towards the conduction band, the fast upper levels gain weight. The responding fraction, relative to the low-frequency capacitance of the same traps, becomes 0.197.
- **Temperature.** At 350 K with the same band bending in volts (0.149 V) and the same cross-section, and $v\propto\sqrt T$, $n_{s0}$ rises, $x$ falls to 4.1, and $F$ becomes 0.33.
- **Gate leakage.** A current of $10^{-9}$ A/cm² at a ramp of 0.1 V/s adds 0.01 µF/cm² to the quasi-static curve. The net underestimate drops to 10.8 %, an accidental cancellation; leakage of the opposite sign makes it worse.
- **Traps inside the oxide.** Electrons tunnel to a depth of about $\ln(t/\tau)/2\kappa$ in time $t$, with $\kappa=\sqrt{2m\phi}/\hbar$. For $t=1$ s, a barrier $\phi=3.5$ eV and $m=0.5$ electron masses, this is 0.98 nm, the whole SiO₂ layer. At $10^{18}$ traps per cm³ and eV, they add about 5 % of $D_{it}$ to the low-frequency curve.
- **Series resistance.** For 50 Ω and a gate 100 µm in diameter, the underestimate changes only from 15.7 to 15.6 %; for a gate 500 µm in diameter it becomes 12.2 %.
- **Signal amplitude.** The derivation assumes $\delta\psi\ll kT/q$. Because $C_{ox}$ is large, about 92 % of the test signal falls on the semiconductor. For a sinusoidal surface potential about the same mean, a gate signal of 20 mV rms raises $F$ to 0.16, and 30 mV rms raises it to 0.18.

Extending the occupancy integral down to zero is harmless here: at the conduction band edge $f_0\approx n_{s0}/N_c\approx10^{-6}$, where $N_c$ is the effective density of states. Holes can be left out near $E_F$ as well. With an intrinsic density of about $10^{10}$ cm⁻³, their surface density is $10^{-7}$ of that of the electrons.

So 14.7 % is the fraction for the ideal uniform continuum, and 15.7 % the resulting error for this ideal stack measured in parallel mode with a small signal. In a real one, potential fluctuations or a sloping density can shift either figure by several percentage points, and a potential spread of 50 mV rms nearly doubles both. Before applying a correction, measure at a second, higher frequency: if the oxide-corrected capacitance at the same gate bias still drops, and series resistance is not the cause, traps were still responding at 1 MHz.

Numbers in the example were calculated in double precision.
